# Thermal determinant weights as Slater overlaps in a doubled orbital space: a program that tests the result

```python
"""
Result under test: with M physical orbitals c_i and M ancilla orbitals a_i,
  |I> = prod_i (c_i^+ + a_i^+)|0>   (Slater matrix Phi = [1; 1], size 2M x M)
obeys <I|O|I> = Tr O for every physical operator O, and for a product U of
one-body exponentials with orbital matrix B
  Tr U = <I|U|I> = det(Phi^+ [B; 1]) = det(1 + B).
Fock-space matrices (Jordan-Wigner) supply the independent side of the tests.
Hubbard example: hopping t, repulsion U, chemical potential mu, inverse
temperature beta, L time slices of length D; K = H - mu N. Energy unit: t.
"""
from itertools import product
import numpy as np
import mpmath as mp
from scipy.linalg import expm, block_diag


def annihilators(n):
    """Jordan-Wigner annihilation matrices for n fermion modes."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    ops = []
    for i in range(n):
        m = np.eye(1)
        for k in range(n):
            m = np.kron(m, parity if k < i else lower if k == i else np.eye(2))
        ops.append(m)
    return ops


def lift(h, ops):
    """Many-body matrix of sum_ij h_ij c_i^+ c_j."""
    n = len(ops)
    return sum(h[i, j] * ops[i].T @ ops[j] for i in range(n) for j in range(n))


M = 4
DIM = 2**M
c = annihilators(M)            # physical Fock space alone
f = annihilators(2 * M)        # physical modes first, then ancillas
vacuum = np.zeros(DIM**2)
vacuum[0] = 1.0
one = np.eye(M)


def slater(phi):
    """Fock vector of the determinant whose orbitals are the columns of phi."""
    state = vacuum.astype(complex)
    for k in reversed(range(phi.shape[1])):
        state = sum(phi[p, k] * (f[p].T @ state) for p in range(phi.shape[0]))
    return state


def physical(op):
    """Extend a physical operator to the space with ancillas."""
    return np.kron(op, np.eye(DIM))


# --- infinite-temperature state, built from its definition
identity_state = vacuum.copy()
for i in reversed(range(M)):
    identity_state = (f[i].T + f[M + i].T) @ identity_state
norm_I = identity_state @ identity_state
assert abs(norm_I - 2**M) < 1e-12

rng = np.random.default_rng(7)
O = rng.normal(size=(DIM, DIM)) + 1j * rng.normal(size=(DIM, DIM))
assert abs(identity_state @ physical(O) @ identity_state - np.trace(O)) < 1e-10

# --- general complex, non-commuting one-body propagators
h_list = [0.4 * (rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M)))
          for _ in range(2)]
U_fock = expm(lift(h_list[0], c)) @ expm(lift(h_list[1], c))
B = expm(h_list[0]) @ expm(h_list[1])
phi_L = np.vstack([one, one])
phi_R = np.vstack([B, one])
trace_U = np.trace(U_fock)
det_U = np.linalg.det(one + B)
evolved = physical(U_fock) @ identity_state
scale = np.linalg.norm(evolved)
assert np.linalg.norm(evolved - slater(phi_R)) < 1e-10 * scale
assert abs(identity_state @ evolved - det_U) < 1e-10 * scale
assert abs(trace_U - det_U) < 1e-10 * scale
assert abs(np.linalg.det(phi_L.T @ phi_R) - trace_U) < 1e-10 * scale
total_number = lift(np.eye(2 * M), f)
assert np.linalg.norm(total_number @ evolved - M * evolved) < 1e-10 * scale

# overlap formula for two unrelated determinants
left, right = (rng.normal(size=(2 * M, M)) + 1j * rng.normal(size=(2 * M, M))
               for _ in range(2))
ov_fock = np.vdot(slater(left), slater(right))
ov_det = np.linalg.det(left.conj().T @ right)
size = np.linalg.norm(slater(left)) * np.linalg.norm(slater(right))
assert abs(ov_fock - ov_det) < 1e-10 * size

# one-body estimator, physical, ancilla and mixed blocks
inv = np.linalg.inv(one + B)
blocks = np.block([[B @ inv, B @ inv], [inv, inv]])
fock_G = np.array([[(f[p] @ identity_state) @ (f[q] @ evolved)
                    for p in range(2 * M)] for q in range(2 * M)]) / trace_U
assert np.allclose(fock_G, blocks, atol=1e-9)
trace_G = np.array([[np.trace(c[i].T @ c[j] @ U_fock) for i in range(M)]
                    for j in range(M)]) / trace_U
assert np.allclose(trace_G, B @ inv, atol=1e-9)

# --- two-site Hubbard model, orbital order: 1up, 2up, 1down, 2down
t, U, mu, beta, L = 1.0, 4.0, 1.0, 2.0, 4
D = beta / L
h1 = np.array([[-mu, -t], [-t, -mu]])
K1 = lift(block_diag(h1, h1), c)
n_op = [x.T @ x for x in c]
double_op = n_op[0] @ n_op[2] + n_op[1] @ n_op[3]
V = U * double_op
K = K1 + V
rho = expm(-beta * K)
Z = np.trace(rho)


def trotter(slices):
    d = beta / slices
    half_step = expm(-0.5 * d * K1)
    return np.linalg.matrix_power(half_step @ expm(-d * V) @ half_step, slices)


# purified interacting thermal state
psi = (physical(expm(-0.5 * beta * K)) @ identity_state).reshape(DIM, DIM)
assert abs(np.sum(psi**2) - Z) < 1e-10 * Z
assert np.allclose(psi @ psi.T, rho, atol=1e-10 * Z)
p = np.linalg.svd(psi, compute_uv=False)**2 / Z
S_ent = -np.sum(p * np.log(p))
K_mean = np.trace(K @ rho) / Z
S_thermal = beta * K_mean + np.log(Z)
assert abs(S_ent - S_thermal) < 1e-9

# sum over every auxiliary-field configuration
gamma = np.arccosh(np.exp(0.5 * D * U))
half = expm(-0.5 * D * h1)


def field_matrix(fields, spin):
    b = np.eye(2)
    for x in fields:
        b = half @ np.diag(np.exp(spin * gamma * x - 0.5 * D * U)) @ half @ b
    return b


e2 = np.eye(2)
phases = np.exp(2j * np.pi * np.arange(M + 1) / (M + 1))
weights, dens, dbl = [], [], []
Z_phase = np.zeros(M + 1, dtype=complex)
for xs in product([1, -1], repeat=2 * L):
    fields = np.array(xs).reshape(L, 2)
    Bu, Bd = field_matrix(fields, 1), field_matrix(fields, -1)
    ket = np.vstack([block_diag(Bu, Bd), one])
    weights.append(np.linalg.det(phi_L.T @ ket) / 4**L)
    Gu = Bu @ np.linalg.inv(e2 + Bu)
    Gd = Bd @ np.linalg.inv(e2 + Bd)
    dens.append((np.trace(Gu) + np.trace(Gd)) / 2)
    dbl.append(np.sum(np.diag(Gu) * np.diag(Gd)) / 2)
    Z_phase += np.array([np.linalg.det(e2 + z * Bu) * np.linalg.det(e2 + z * Bd)
                         for z in phases]) / 4**L
weights = np.array(weights)
Z_fields = weights.sum()
n_fields = weights @ np.array(dens) / Z_fields
d_fields = weights @ np.array(dbl) / Z_fields

TL = trotter(L)
Z_trotter = np.trace(TL)
N_diag = np.diag(sum(n_op))
n_fock = np.trace(sum(n_op) @ TL) / Z_trotter / 2
d_fock = np.trace(double_op @ TL) / Z_trotter / 2
assert abs(Z_fields / Z_trotter - 1) < 1e-10
assert abs(n_fields - n_fock) < 1e-10 and abs(d_fields - d_fock) < 1e-10
assert weights.min() > 0
n_exact = np.trace(sum(n_op) @ rho) / Z / 2
d_exact = np.trace(double_op @ rho) / Z / 2

Z_N = np.array([np.mean(phases**(-n) * Z_phase) for n in range(M + 1)])
Z_N_fock = np.array([np.diag(TL)[np.isclose(N_diag, n)].sum()
                     for n in range(M + 1)])
assert np.allclose(Z_N, Z_N_fock, atol=1e-9 * Z_trotter)

errors = {s: np.log(np.trace(trotter(s))) - np.log(Z) for s in (4, 8, 16, 32)}
ratio = errors[16] / errors[32]
assert 3.7 < ratio < 4.3

# one configuration in detail: field +1 on site 1, -1 on site 2, all slices
shown = np.tile([1, -1], (L, 1))
Bu, Bd = field_matrix(shown, 1), field_matrix(shown, -1)
det_u, det_d = np.linalg.det(e2 + Bu), np.linalg.det(e2 + Bd)
fock_shown = np.eye(DIM)
for x in shown:
    site = np.concatenate([gamma * x, -gamma * x]) - 0.5 * D * U
    hk = expm(-0.5 * D * K1)
    fock_shown = hk @ expm(lift(np.diag(site), c)) @ hk @ fock_shown
assert abs(np.trace(fock_shown) / (det_u * det_d) - 1) < 1e-10

# --- low temperature: orthonormalized 2M x M determinant against direct product
sites, beta_low, slices = 6, 40.0, 400
d_low = beta_low / slices
g_low = np.arccosh(np.exp(0.5 * d_low * U))
hop = -t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
kin = expm(-d_low * hop)       # mu = U/2 cancels the uniform field shift
direct = np.eye(sites)
precise = None
Q, R = np.linalg.qr(np.vstack([np.eye(sites), np.eye(sites)]))
log_R = np.sum(np.log(np.abs(np.diag(R))))
with mp.workdps(250):
    precise = mp.eye(sites)
    for _ in range(slices):
        step = kin @ np.diag(np.exp(g_low * rng.choice([-1, 1], size=sites)))
        direct = step @ direct
        precise = mp.matrix(step.tolist()) * precise
        Q, R = np.linalg.qr(np.vstack([step @ Q[:sites], Q[sites:]]))
        log_R += np.sum(np.log(np.abs(np.diag(R))))
    log_ref = float(mp.log(abs(mp.det(mp.eye(sites) + precise))))
log_stable = log_R + np.linalg.slogdet(Q[:sites] + Q[sites:])[1]
log_direct = np.linalg.slogdet(np.eye(sites) + direct)[1]
assert abs(log_stable - log_ref) < 1e-8
assert abs(log_direct - log_ref) > 1.0

print(f"M = {M} spin-orbitals, <I|I> = {norm_I:.1f} (dimensionless)")
print(f"random complex propagator: Tr U   = {trace_U:.8f}")
print(f"random complex propagator: det(1+B) = {det_U:.8f}")
print(f"t = {t}, U = {U}, mu = {mu} (unit t); beta = {beta} (1/t)")
print(f"slices L = {L}, D = {D} (1/t), field coupling g = {gamma:.6f}")
print(f"field configurations summed: {len(weights)}")
print("shown configuration: +1 on site 1, -1 on site 2, every slice")
print(f"  B_up row 1 = {Bu[0, 0]:.6f} {Bu[0, 1]:.6f}")
print(f"  B_up row 2 = {Bu[1, 0]:.6f} {Bu[1, 1]:.6f}")
print(f"  B_dn row 1 = {Bd[0, 0]:.6f} {Bd[0, 1]:.6f}")
print(f"  B_dn row 2 = {Bd[1, 0]:.6f} {Bd[1, 1]:.6f}")
print(f"  det B_up = {np.linalg.det(Bu):.6f}")
print(f"  det(1+B_up) = {det_u:.6f}, det(1+B_dn) = {det_d:.6f}")
print(f"  product = {det_u * det_d:.6f}")
print(f"  Fock-space trace = {np.trace(fock_shown):.6f}")
print(f"  weight with prefactor 1/{4**L} = {det_u * det_d / 4**L:.6f}")
print(f"smallest, largest weight = {weights.min():.6f}, {weights.max():.6f}")
print(f"Z, sum of determinants = {Z_fields:.8f}")
print(f"Z, Trotter trace in Fock space = {Z_trotter:.8f}")
print(f"Z, exact for the model = {Z:.8f}")
for s, err in errors.items():
    print(f"ln Z Trotter error, {s} slices = {err:.3e}")
print(f"error ratio, 16 to 32 slices = {ratio:.3f}")
print(f"density per site: fields {n_fields:.6f}, Fock {n_fock:.6f}, "
      f"exact {n_exact:.6f}")
print(f"double occupancy per site: fields {d_fields:.6f}, Fock {d_fock:.6f}, "
      f"exact {d_exact:.6f}")
for n in range(M + 1):
    print(f"N = {n}: Z_N = {Z_N[n].real:.6f}, "
          f"probability = {Z_N[n].real / Z_fields:.6f}")
print(f"<K> exact for the model = {K_mean:.6f} (unit t)")
print(f"entanglement entropy = {S_ent:.6f} (unit k_B)")
print(f"thermal entropy = {S_thermal:.6f} (unit k_B)")
print(f"infinite-temperature entropy M ln 2 = {M * np.log(2):.6f} (unit k_B)")
print(f"chain: {sites} sites, beta = {beta_low} (1/t), {slices} slices")
print(f"ln det(1+B), 250-digit reference = {log_ref:.8f}")
print(f"ln det(1+B), orthonormalized = {log_stable:.8f}")
print(f"ln |det(1+B)|, direct product = {log_direct:.8f}")
print("all good")
```

Printed output:

```
M = 4 spin-orbitals, <I|I> = 16.0 (dimensionless)
random complex propagator: Tr U   = 2.59658917-9.53088035j
random complex propagator: det(1+B) = 2.59658917-9.53088035j
t = 1.0, U = 4.0, mu = 1.0 (unit t); beta = 2.0 (1/t)
slices L = 4, D = 0.5 (1/t), field coupling g = 1.657454
field configurations summed: 256
shown configuration: +1 on site 1, -1 on site 2, every slice
  B_up row 1 = 160.155725 41.815928
  B_up row 2 = 41.815928 10.918062
  B_dn row 1 = 10.918062 41.815928
  B_dn row 2 = 41.815928 160.155725
  det B_up = 0.018316
  det(1+B_up) = 172.092103, det(1+B_dn) = 172.092103
  product = 29615.691832
  Fock-space trace = 29615.691832
  weight with prefactor 1/256 = 115.686296
smallest, largest weight = 0.016203, 115.686296
Z, sum of determinants = 703.64671739
Z, Trotter trace in Fock space = 703.64671739
Z, exact for the model = 564.29628989
ln Z Trotter error, 4 slices = 2.207e-01
ln Z Trotter error, 8 slices = 5.881e-02
ln Z Trotter error, 16 slices = 1.489e-02
ln Z Trotter error, 32 slices = 3.733e-03
error ratio, 16 to 32 slices = 3.989
density per site: fields 0.921012, Fock 0.921012, exact 0.901507
double occupancy per site: fields 0.070439, Fock 0.070439, exact 0.038968
N = 0: Z_N = 1.000000, probability = 0.001421
N = 1: Z_N = 111.196300, probability = 0.158029
N = 2: Z_N = 589.413451, probability = 0.837655
N = 3: Z_N = 2.036631, probability = 0.002894
N = 4: Z_N = 0.000335, probability = 0.000000
<K> exact for the model = -2.402086 (unit t)
entanglement entropy = 1.531406 (unit k_B)
thermal entropy = 1.531406 (unit k_B)
infinite-temperature entropy M ln 2 = 2.772589 (unit k_B)
chain: 6 sites, beta = 40.0 (1/t), 400 slices
ln det(1+B), 250-digit reference = 260.15760365
ln det(1+B), orthonormalized = 260.15760365
ln |det(1+B)|, direct product = 629.16532437
all good
```
